# The α(Zα)⁵ self-energy coefficient A50 from forward two-Coulomb-photon scattering

## Definitions and conventions

Units are \(\hbar=c=m=1\), \(e^2=4\pi\alpha\), metric \((+,-,-,-)\), \(\hat a\equiv\gamma^\mu a_\mu\). The nucleus is a static point charge, \(V(k)=-4\pi Z\alpha/k^2\). The one-loop self-energy shift of a level is

\[ \Delta E=\frac{\alpha}{\pi}\frac{(Z\alpha)^4}{n^3}\left[A_{41}\ln(Z\alpha)^{-2}+A_{40}+Z\alpha\,A_{50}+\dots\right], \]

and for \(nS\) states \(A_{50}=\pi(139/32-2\ln2)\), vacuum polarization excluded.

Kinematics: \(p=(1,\mathbf 0)\), \(q=(0,\mathbf k)\), \(p'=p+q\), \(s=\kappa^2=\mathbf k^2\), \(\ell=\ln s\), \(p'^2=1-s\), \(S(p)=(\hat p-1)^{-1}\). The bracket \(\langle X\rangle=\tfrac14\mathrm{Tr}[(1+\gamma^0)X]\) is the spin average over rest spinors \(\chi\) with \(\gamma^0\chi=\chi\); it gives \(\langle\gamma^0\rangle=1\), \(\langle\hat q\rangle=\langle\hat q\gamma^0\rangle=0\), \(\hat q\hat q=-s\). The gauge is Feynman, \(d=4-2\epsilon\), \(\lambda\) is a photon mass, and \(\gamma_E\), \(\ln4\pi\) are absorbed into \(1/\epsilon\). With \(\int_l\equiv-ie^2\int d^dl/(2\pi)^d\), Wick rotation gives

\[ \int_l\frac{1}{(l^2-\Delta)^n}=\frac{\alpha}{4\pi}\frac{(-1)^n\Gamma(n-\frac d2)}{\Gamma(n)\Delta^{n-d/2}},\qquad \int_l\frac{l^2}{(l^2-\Delta)^n}=\frac{\alpha}{4\pi}\frac{(-1)^{n-1}\frac d2\Gamma(n-\frac d2-1)}{\Gamma(n)\Delta^{n-d/2-1}}. \]

## Reduction to forward scattering

A momentum \(k\gg Z\alpha\) on the electron line has to be supplied by one Coulomb exchange and removed by another. The external legs carry atomic momenta, which are set to zero at leading order, so each wave function integrates to \(\psi(0)\), with \(\psi(0)^2=(Z\alpha)^3/\pi n^3\). Two exchanges give \((Z\alpha)^5\) and a third costs another \(Z\alpha\), up to logarithms of \(Z\alpha\). For \(l>0\), \(\psi(0)=0\) and the term is absent. Thus

\[ \Delta E=\psi(0)^2\int\frac{d^3k}{(2\pi)^3}V(k)^2\,T(k)=\frac{(Z\alpha)^5}{\pi n^3}\,8\int_0^\infty\frac{d\kappa}{\kappa^2}\,T, \]

since \(4\pi\cdot16\pi^2/(2\pi)^3=8\). The crossed ordering is \(\mathbf k\to-\mathbf k\), which the integral already covers. At tree level \(T_0=\langle\gamma^0(\hat p'+1)\gamma^0\rangle/(-s)=-2/s\), the negative of \(1/(k^2/2)\), as second-order perturbation theory requires. With the one-loop amplitude \(T_1=(\alpha/\pi)\,t\), formally \(A_{50}=(8/\pi)\int d\kappa\,t/\kappa^2\); the divergence at small \(\kappa\) is treated below.

## The one-loop amplitude

Let \(\Sigma(p)=\int_l\gamma^\mu S(p-l)\gamma_\mu/(l^2-\lambda^2)\), so that the full propagator is \((\hat p-1-\Sigma)^{-1}\). The vertex \(\Lambda\) replaces \(S(p-l)\) by \(S(p'-l)\gamma^0S(p-l)\), and the spanning diagram \(\Xi\) replaces it by \(S(p-l)\gamma^0S(p'-l)\gamma^0S(p-l)\). Near the mass shell \(\Sigma=\delta m+B(\hat p-1)\), and the two external legs together give \(Z_2=1+B\):

\[ T_1=\langle\gamma^0S(\Sigma-\delta m)S\gamma^0\rangle+2\langle\gamma^0S\Lambda\rangle+\langle\Xi\rangle+B\,T_0, \]

with \(S,\Sigma\) at \(p'\). The mirror vertex is the Dirac conjugate of a real quantity, hence the factor 2. Below \(A\), \(b\), \(B\) are in units of \(\alpha/\pi\).

**Self-energy.** Give the electron denominator the weight \(x\) and shift \(l\to l+xp'\). Then \(\Delta=x-x(1-x)p'^2+(1-x)\lambda^2\), and \(\gamma^\mu\hat a\gamma_\mu=-(2-2\epsilon)\hat a\), \(\gamma^\mu\gamma_\mu=4-2\epsilon\) give

\[ \Sigma=\frac{\alpha}{4\pi}\int_0^1dx\,\big[4-2\epsilon-(2-2\epsilon)(1-x)\hat p'\big]\Big(\frac1\epsilon-\ln\Delta\Big). \]

Off shell \(\lambda\) can be dropped, and \(\Delta=x^2+sx(1-x)\). Write \(\Sigma-\delta m=A+b(\hat p'-1)\). The coefficient of \(\hat p'\) is \(b\); \(A\) is the bracket at \(\hat p'\to1\), namely \(2+2x\), times the change of \(-\ln\Delta\) from its on-shell value \(-\ln x^2\):

\[ A=-\tfrac12\int(1+x)\ln\frac{\Delta}{x^2},\qquad b=\tfrac14\Big[-\frac1\epsilon+1+2\int(1-x)\ln\Delta\Big]. \]

From \(S^2=(p'^2+1+2\hat p')/s^2\) follows \(\langle\gamma^0S^2\gamma^0\rangle=(4-s)/s^2\), so \(t_\Sigma=A(4-s)/s^2-2b/s\). With \(c=1-s\), \(\Delta/x^2=(s+cx)/x\), integration by parts gives \(M_0=\int\ln(\Delta/x^2)=-s\ell/c\) and \(M_1=\int x\ln(\Delta/x^2)=s/2c+s^2\ell/2c^2\). Since \(\int(1-x)\ln x^2=-3/2\), \(A=-\tfrac12(M_0+M_1)\) and \(b=-1/4\epsilon+\tfrac12(M_0-M_1-1)\). At \(s=1\), \(M_0=1\), \(M_1=1/4\), and the finite part is \(-13/8\).

**Wave-function factor.** On shell \(B=b+2\,dA/dp^2\). Here \(b=-1/4\epsilon-1/2\), and \(d\Delta/dp^2=-x(1-x)\) gives \(2\,dA/dp^2=\int x(1-x^2)/(x^2+\lambda^2)=-\ln\lambda-\tfrac12\). So \(B=-1/4\epsilon-1-\ln\lambda\) and \(t_B=-2B/s\).

**Vertex.** Give \(p'-l\) the weight \(u\), \(p-l\) the weight \(x-u\), the photon \(1-x\), on the triangle \(0<u<x<1\). As \((p'-l)^2-1=l^2-2l\cdot p'-s\), the shift is \(l\to l+xp+uq\), and

\[ \Delta=(xp+uq)^2+us=x^2+sh,\qquad h=u(1-u). \]

Set \(r=1-x\), \(w=1-u\), \(a=rp-uq\), \(a'=rp+wq\). The quadratic term is \(\gamma^\mu\hat l\gamma^0\hat l\gamma_\mu\to(l^2/d)(2-d)^2\gamma^0\); with the parameter factor \(\Gamma(3)=2\) it gives \(\gamma^0(2/\epsilon-4-2\ln\Delta)\) times \(\alpha/4\pi\), over an area \(1/2\). The rest carries \(-1/\Delta\) and the numerator \(N=\gamma^\mu(\hat a'+1)\gamma^0(\hat a+1)\gamma_\mu=-2\hat a\gamma^0\hat a'+4(a^0+a'^0)-2\gamma^0\). Using \(\hat q\gamma^0=-\gamma^0\hat q\) and \(\hat q\gamma^0\hat q=s\gamma^0\), \(\hat a\gamma^0\hat a'=(r^2-hs)\gamma^0+r(w-u)\hat q\). On the left, \(\bar\chi\gamma^0(\hat p'+1)=\bar\chi(2+\hat q)\). Therefore

\[ n_V=\langle(2+\hat q)N\rangle=2[-2r^2+2hs-2+8r]+2r(1-2u)s=8-8x-4x^2+s[4h+2(1-x)(1-2u)], \]

and multiplying by \(2\cdot(-1/s)\cdot\tfrac14\),

\[ t_V=\frac1s\Big[-\frac1\epsilon+2+2\iint\ln\Delta+\tfrac12\iint\frac{n_V}{\Delta}\Big]. \]

**Spanning photon.** The doubled denominator brings \(\Gamma(4)(x-u)\) and the same \(\Delta\). The integral is finite, so \(d=4\): the \(l\)-free numerator \(N_0\) carries \(1/\Delta^2\), and \(l^\alpha l^\beta\to l^2g^{\alpha\beta}/4\) carries \(-1/2\Delta\). The middle factor is \(\gamma^0(\hat a'+1)\gamma^0=\hat{\tilde a}+1\), \(\tilde a=rp-wq\), with \(a^2=r^2-u^2s\) and \(a\cdot\tilde a=r^2-hs\). In \((\hat a+1)(\hat{\tilde a}+1)(\hat a+1)\) the vector part is \(2(a\cdot\tilde a)\hat a-a^2\hat{\tilde a}+2\hat a+\hat{\tilde a}\) and the scalar part is \(2a\cdot\tilde a+a^2+1\). The contraction \(\gamma^\mu\dots\gamma_\mu\) multiplies them by \(-2\) and \(4\):

\[ N_0=-2r[r^2-2hs+u^2s+3]+4[3r^2-2hs-u^2s+1]=n_0+s\,n_1, \]
\[ n_0=8-12x+6x^2+2x^3,\qquad n_1=-4(1+x)h-(6-2x)u^2 . \]

The three placements of two \(\hat l\) give \(-2(\hat a+1)\) twice, from \(\gamma_\alpha\gamma^0\gamma^\alpha\gamma^0=-2\), and \(-2\hat{\tilde a}+4\) once. The scalars cancel, the time component of the vector is \(-6r\), and the outer contraction makes it \(12r\). Hence

\[ t_\Xi=\tfrac14\iint(x-u)\Big[\frac{N_0}{\Delta^2}-\frac{6(1-x)}{\Delta}\Big]. \]

**Cancellations.** The poles are \((\tfrac12+\tfrac12-1)/\epsilon s=0\) from \(t_\Sigma,t_B,t_V\). With \(\lambda\) restored, the small-\(u\) end of \(t_\Xi\) is \(2\int_u x\,dx/\Delta^2\approx1/(su+\lambda^2)\), whose \(u\) integral is \((\ell-2\ln\lambda)/s\); the \(-2\ln\lambda/s\) cancels \(+2\ln\lambda/s\) in \(t_B\). From here on the symbols denote finite parts: \(t_B=2/s\) and \(t_\Xi=\int du\,[G(u)-1/su]+\ell/s\), where \(G\) is the \(x\) integral at \(\lambda=0\).

For implementation, the \(x\) integrals reduce to \(\int_u^1dx/(x^2+\sigma)=\arctan[\sqrt\sigma\,w/(\sigma+u)]/\sqrt\sigma\), \(\sigma=sh\), and logarithms. The closed form of \(\int dx/(x^2+\sigma)^2\) divides a difference by \(\sigma\) and is replaced by its series in \(\sigma/u^2\) when that ratio is small. The \(u\) mesh uses \(u=v^2\) and geometric panels at both ends. The sum \(t\) is tested against a Euclidean loop integration with explicit Dirac matrices and neither \(\epsilon\) nor \(\lambda\): both give 3.218123, 1.757287 and 0.394359 at \(\kappa=0.5,1,3\).

## Small-momentum limit

From \(M_0,M_1\): \(A=s\ell/2-s/4+s^2(\ell-1)/4\) and \(-2b/s=1/s+\ell+\tfrac12\), so \(t_\Sigma\to2\ell/s+\tfrac32\ell-\tfrac14\).

For the other two put \(u=xy\), \(du=x\,dy\), \(\Delta=xD\), \(D=\beta x+ys\), \(\beta=1-y^2s\). To order \(s\), integrated over \(x,y\in(0,1)\):

- \(\iint1/D=\int dy\,[\ln(\beta+ys)-\ln ys]/\beta=1-\ell+s(\tfrac5{18}-\tfrac\ell3)\);
- \(\iint x/D=\int dy\,[1/\beta+ys\ln ys]=1+s(\tfrac1{12}+\tfrac\ell2)\);
- \(\iint x^2/D=\int dy\,[1/2\beta-ys]=\tfrac12-\tfrac s3\);
- \(2\iint x\ln(xD)=-1+2s\iint y(1-xy)=-1+\tfrac23s\);
- the \(s\) term of \(n_V\) is \(2+x(-2-4y+4y)+x^2(4y-4y^2)\), which over \(D\) gives \(2(1-\ell)-2+\tfrac13\).

The order-\(s^0\) bracket is \(2-1+\tfrac12[8(1-\ell)-8-2]=-4\ell\); the order-\(s\) bracket is \(\tfrac23+\tfrac12[\tfrac{20}9-\tfrac23+\tfrac43+\tfrac13-(\tfrac83+4+2)\ell]\). So \(t_V\to-4\ell/s-\tfrac{13}3\ell+\tfrac{41}{18}\).

In these variables \(t_\Xi=\tfrac14\iint(1-y)[N_0/D^2-6x(1-x)/D]\). With \(\lambda\), the leading term is \(2\int dy\,x^2/(x^2+\lambda^2+xys)^2\approx(2/s)\,x/(x^2+\lambda^2)\), which integrates to \(-2\ln\lambda/s\), so the finite part is obtained by subtracting \(2/sx\). Let \(D_0=x+ys\), \(D=D_0-xy^2s\). The constant 8 in \(n_0\) gives \(\iint2/D_0^2-\int2/sx=-(2/s)\ln(1+1/s)=2\ell/s-2\); the correction \(4sy^2\int x/D_0^3=2y\) integrates to \(1\); the \(-y\) term is \(-(2/s)\int dy/(\beta+ys)=-2/s+1-\tfrac23\). The term \(-12x\) gives \(-3\int(1-y)(-\ln ys-1)=\tfrac32\ell-\tfrac34\); \(6x^2+2x^3\) gives \(\tfrac18(6+1)\); the last term gives \(-\tfrac38\); \(sn_1\) is of order \(s\ell\). So \(t_\Xi\to(2\ell-2)/s+\tfrac32\ell-\tfrac{11}{12}\). Adding \(t_B=2/s\), the \(1/s\) terms cancel and

\[ t\to-\tfrac43\ell+\tfrac{10}9+O(s\ell). \]

At \(\kappa=0.003\), \(t+\tfrac43\ell=1.11116\). No term linear in \(\kappa\) appears, so \(t/\kappa^2\) has no \(d\kappa/\kappa\) piece and this region yields no \(\ln Z\alpha\) at order \(\alpha(Z\alpha)^5\).

## Meaning of the subtraction

The asymptote belongs to order \(\alpha(Z\alpha)^4\), as low-energy theory shows. Take \(s\ll\lambda\ll1\). The vertex is \(F_1\gamma^0+F_2\hat q\gamma^0/2\), and \(\langle(2+\hat q)\dots\rangle=2[1-s(F_1'+F_2/4)]\). Two vertices times \(T_0\) give \(4(F_1'+F_2/4)\). The on-shell form factors are \(F_2(0)=\tfrac12\) and, with \(\Delta_0=x^2+(1-x)\lambda^2\),

\[ F_1'(0)=\tfrac12\int x\,dx\Big[\frac{x^2/3+1-x}{\Delta_0}+\frac{(x^2+2x-2)x^2}{6\Delta_0^2}\Big]=-\tfrac13\ln\lambda-\tfrac18, \]

so this part is \(-\tfrac43\ln\lambda\). A contact term in \(A_0^2\) is excluded because a constant potential only shifts the energy. To remove \(\lambda\), soft massive photons are replaced by massless ones in the dipole formula \(\delta E=-(2\alpha/3\pi)\int\omega\,d\omega\,P(\omega)\), \(P=\langle\mathbf p(H-E+\omega)^{-1}\mathbf p\rangle\). At order \(V^2\) the component of \(\psi\) at \(\mathbf k\) is \(-2V\psi(0)/s\), which contributes \((4/s)/(\omega+s/2)\) to \(P\). In \(\omega/(\omega+s/2)=1-(s/2)/(\omega+s/2)\) the 1 is mass renormalization, and the rest gives \(\tfrac43\int_0^\Lambda d\omega/(\omega+s/2)=\tfrac43\ln(2\Lambda/s)\). For a massive photon of momentum \(l\), the polarization average is \(1-l^2/3\omega^2\) in place of \(2/3\), and the integral becomes \(\int_0^\Lambda l^2dl\,\omega^{-3}(1+\lambda^2/2\omega^2)=\ln(2\Lambda/\lambda)-1+\tfrac16\). The total is \(\tfrac43[-\ln\lambda+\ln(2\Lambda/s)-\ln(2\Lambda/\lambda)+\tfrac56]=-\tfrac43\ell+\tfrac{10}9\). These form factors serve the interpretation and do not enter \(A_{50}\). The low-energy value 16.60216 is tested against \(t=16.60221\) at \(\kappa=0.003\).

In the atom the integral \(\int d\kappa\,(-\tfrac43\ell+\tfrac{10}9)/\kappa^2\) is cut off at \(\kappa\sim\gamma=Z\alpha\). It converges at large \(\kappa\), so rescaling \(\kappa=\gamma\xi\) makes it \(\gamma^{-1}\) times a constant plus \(\gamma^{-1}\ln\gamma\), which turns \((Z\alpha)^5\) into \((Z\alpha)^4\) and leaves no \(\gamma^0\) term. Relativistic and retardation corrections at atomic scales go in powers of \(v^2\sim(Z\alpha)^2\). This counting fails at the large-\(\omega\) end of the low-energy integrals, and a relative order \(Z\alpha\) can arise there. Retardation takes part in it: photon recoil changes the forward two-exchange term by a relative amount of order \(\omega\) (in units of \(m\)), which is not small at \(\omega\sim1\). The dipole integral is the simplest case and shows how such a term matches \(t\). In hartree units with \(Z=1\), \(\langle p^2\rangle=1\) and \(\langle\mathbf p(H-E)\mathbf p\rangle=\tfrac12\langle\nabla^2V\rangle=2\) for 1S. The forward term \((8/\pi)\int dk\,(4/k^4)/(\omega+k^2/2)\), after removal of the first two terms of its expansion in \(k^2/2\omega\), leaves \((8/\pi\omega^2)\int dk/(\omega+k^2/2)=4\sqrt2\,\omega^{-5/2}\). If the forward two-exchange term is the whole source, \(P=1/\omega-2/\omega^2+4\sqrt2/\omega^{5/2}+\dots\). The bound-state value comes from expanding the \(l=1\) radial problem, with source \(2re^{-r}\), in Sturmians \(\propto(2\nu r)^2e^{-\nu r}L_j^3(2\nu r)\), \(\nu=\sqrt{1+2\omega}\), which diagonalize it with eigenvalues \((j+2)\nu-1\):

\[ P=\frac{4}{(2\nu)^4\sigma_0^8}\sum_{j\ge0}\frac{(j+1)(j+2)(j+3)z^j}{(j+2)\nu-1},\quad\sigma_0=\frac{\nu+1}{2\nu},\quad z=\Big(\frac{\nu-1}{\nu+1}\Big)^2 . \]

This is tested by finite differences (0.538945 at \(\omega=1\)) and by the sum rule \(P(0)=3/2\). The combination \(\omega^{5/2}(P-1/\omega+2/\omega^2)\) is 5.60589 at \(\omega=10^6\) and 5.65598 at \(10^{10}\), the latter tested against the forward 5.65685 to \(10^{-3}\) relative. That term arises at \(k\sim\sqrt\omega\gg1\) a.u., which \(t\) already contains. This separation of regions is a power-counting argument checked on the 1S dipole term, not a remainder estimate. It gives the convergent integral

\[ A_{50}=\frac8\pi\int_0^\infty\frac{d\kappa}{\kappa^2}\Big[t+\tfrac43\ell-\tfrac{10}9\Big]. \]

## Analytic evaluation

For each diagram define \(I=\mathrm{FP}\int d\kappa\,t_i/\kappa^2\) by subtracting its asymptote over \((0,\infty)\). Pure terms \(s^{-1},\ell/s,1,\ell\) then give zero, so \(t_B\) drops out, and the \(I\) add to the integral above. For \(x>\delta\), \(\Delta\ge\delta^2\) is analytic in \(s\) uniformly in \(u\), and \(\kappa\) may be done first. In the corner \(x<\delta\), rescaling \(x,u,s\) by \(\delta\) turns each order into \(\delta^mf(s/\delta)\) with integer \(m\), whose finite part is a number times \(\delta^{m-1/2}\). The corner therefore removes the half-integer powers of \(\delta\) and adds nothing else, which is the same as continuing the Beta functions below to negative half-integer argument. The basic integral, continued in \(p\), is

\[ \mathrm{FP}\!\int_0^\infty\!\frac{\kappa^pd\kappa}{(x^2+h\kappa^2)^\nu}=\frac{x^{p+1-2\nu}}{2h^{(p+1)/2}}\frac{\Gamma(\frac{p+1}2)\Gamma(\nu-\frac{p+1}2)}{\Gamma(\nu)}, \]

with \(\ln\Delta=-\partial_\nu\Delta^{-\nu}\) at \(\nu=0\). The cases needed are: \(\ln\Delta\): \(\frac\pi5x^{-5}h^{5/2}\) \((p=-6)\), \(-\frac\pi3x^{-3}h^{3/2}\) \((p=-4)\); \(\nu=1\): \(\frac\pi2x^{-5}h^{3/2}\) \((p=-4)\), \(-\frac\pi2x^{-3}h^{1/2}\) \((p=-2)\); \(\nu=2\): \(-\frac{3\pi}4x^{-5}h^{1/2}\) \((p=-2)\), \(\frac\pi4x^{-3}h^{-1/2}\) \((p=0)\).

**Self-energy.** Here \(h=x(1-x)\) and \(t_\Sigma\simeq\int\ln\Delta\,[-2(1+x)/s^2+(3x-1)/2s]\). With Euler's \(\mathrm B(a,b)\),

\[ I_\Sigma=-\tfrac{2\pi}5\big[\mathrm B(-\tfrac32,\tfrac72)+\mathrm B(-\tfrac12,\tfrac72)\big]-\tfrac\pi6\big[3\mathrm B(\tfrac12,\tfrac52)-\mathrm B(-\tfrac12,\tfrac52)\big]. \]

The brackets are \(\frac{5\pi}2-\frac{15\pi}8\) and \(\frac{9\pi}8+\frac{3\pi}2\), so \(I_\Sigma=-\frac{\pi^2}4-\frac{7\pi^2}{16}=-\frac{11\pi^2}{16}\).

**Vertices.** The integrand is \(\pi\{h^{3/2}[2x^{-5}-2x^{-4}-\tfrac83x^{-3}]-\tfrac12(1-2u)h^{1/2}(x^{-3}-x^{-2})\}\), where \(\tfrac83=\tfrac23+1+1\) collects the logarithm, \(-4x^2\) and \(4h\). With \(\int_u^1x^{-n}=(u^{1-n}-1)/(n-1)\),

\[ I_V=\pi\int du\Big\{h^{3/2}\Big[\frac1{2u^4}-\frac2{3u^3}-\frac4{3u^2}+\frac32\Big]-\frac{h^{1/2}}2\Big[\frac1{2u^2}-\frac2u+\frac52-u\Big]\Big\}. \]

\(\mathrm B(a,\tfrac52)=\pi,-\frac{3\pi}2,\frac{3\pi}8,\frac{3\pi}{128}\) for \(a=-\frac32,-\frac12,\frac12,\frac52\) give \(\pi(\frac12+1-\frac12+\frac9{256})\). \(\mathrm B(a,\tfrac32)=-\pi,\frac\pi2,\frac\pi8,\frac\pi{16}\) for \(a=-\frac12,\frac12,\frac32,\frac52\) give \(-\frac\pi2(-\frac12-1+\frac5{16}-\frac1{16})=\frac{5\pi}8\). So \(I_V=\frac{425}{256}\pi^2\).

**Spanning photon.** The integrand is \(\frac\pi4(x-u)\{h^{1/2}[-6x^{-5}+9x^{-4}-\frac52x^{-3}-\frac{11}2x^{-2}]+u^2h^{-1/2}[-\frac32x^{-3}+\frac12x^{-2}]\}\), from \(-\frac34n_0x^{-5}\), \(\frac14n_1x^{-3}\) and \(3(1-x)x^{-3}\). The integrals \(J_n=\int_u^1(x-u)x^{-n}\) are \(J_5=\frac1{12u^3}-\frac13+\frac u4\), \(J_4=\frac1{6u^2}-\frac12+\frac u3\), \(J_3=\frac1{2u}-1+\frac u2\), \(J_2=u-1-\ln u\). Then

\[ I_\Xi=\frac\pi4\int du\Big\{h^{1/2}\Big[-\frac1{2u^3}+\frac3{2u^2}-\frac5{4u}+\frac{11}2-\frac{21u}4+\frac{11}2\ln u\Big]+\frac{u^2}{h^{1/2}}\Big[-\frac3{4u}+1-\frac u4-\frac{\ln u}2\Big]\Big\}. \]

\(\mathrm B(-\frac32,\frac32)=0\) because \(1/\Gamma(0)=0\), and the powers in the first bracket give \(\pi(-\frac32-\frac58+\frac{11}{16}-\frac{21}{64})=-\frac{113\pi}{64}\). Logarithms use \(\mathrm B(a,b)[\psi(a)-\psi(a+b)]\) with the digamma function: \(\int h^{1/2}\ln u=\frac\pi8(\frac12-2\ln2)\), and \(\int u^2h^{-1/2}\ln u=\frac{3\pi}8(\frac76-2\ln2)\). In the second bracket \(\mathrm B(a,\frac12)=\frac\pi2,\frac{3\pi}8,\frac{5\pi}{16}\) for \(a=\frac32,\frac52,\frac72\) give \(-\frac{5\pi}{64}\). The sum is \(\pi[-\frac{113}{64}+\frac{22}{64}-\frac5{64}-\frac{14}{64}-(\frac{11}8-\frac38)\ln2]\), so \(I_\Xi=-\pi^2(\frac{110}{256}+\frac14\ln2)\).

**Sum.**

\[ A_{50}=\frac8\pi\,\pi^2\Big[\frac{-176+425-110}{256}-\frac{\ln2}4\Big]=\pi\Big(\frac{139}{32}-2\ln2\Big)=9.29112 . \]

The parts are \(-17.27876\), \(41.72428\) and \(-15.15440\); they refer to the Feynman gauge. Each \(I\) and the total, 3.64861, are tested by subtracted quadrature in \(\kappa\).

**Vacuum polarization.** Each exchange is multiplied by \(1+(\alpha/\pi)\,2\int h\ln(1+sh)\,du\), so \(t_{VP}=-(8/s)\int h\ln(1+sh)\to-\frac4{15}\). The \(p=-4\) logarithm at \(x=1\) gives \(\frac{8\pi}3\mathrm B(\frac72,\frac72)=\frac{5\pi^2}{384}\), hence \(5\pi/48=0.327249\), also tested by quadrature.

## Worked example

In hartree, \(\Delta E=(\alpha/\pi)(Z\alpha)^5mc^2(m_r/m)^3A_{50}/n^3\), with \(1/\alpha=137.035999\) and \(mc^2=18778.865\) hartree. The reduced mass enters through \(\psi(0)^2\); other recoil and the nuclear size are left out.

For H 1S, \((m_r/m)^3=0.998368\) and the prefactor is \(9.01160\times10^{-10}\) hartree. Then \(9.01160\times10^{-10}\times9.29112=8.3728\times10^{-9}\) hartree, and multiplying by \(6.579684\times10^9\) MHz gives 55.09 MHz; vacuum polarization adds 1.94 MHz. For H 2S the prefactor is divided by 8, to \(1.12645\times10^{-10}\), giving \(1.0466\times10^{-9}\) hartree, or 6.89 MHz, plus 0.24 MHz. For He⁺ 2S, \((m_r/m)^3=0.999589\), the prefactor is \(3.60905\times10^{-9}\), and the term is \(3.3532\times10^{-8}\) hartree, or 220.6 MHz, plus 7.8 MHz.

These are values of one term of the expansion, not Lamb shifts. Inside the bracket, \(Z\alpha A_{50}=0.0678\) stands against \(\frac43\ln(Z\alpha)^{-2}=13.12\) for hydrogen, and 0.1356 against 11.27 for He⁺. The result ceases to be useful when \(Z\alpha\) is no longer small, since the three-exchange terms and the atomic momenta on the external legs were dropped, or when the nuclear radius approaches \(1/m\), since \(V(k)\) was taken as Coulombic at \(k\sim m\).

## Table of computed values

```
Loop quantities dimensionless (hbar=c=m=1)
k=0.5: self -14.04224 vertex 31.89265 span -22.63228 Z2 8.00000
   t parametric 3.218123, t direct loop 3.218123
k=1.0: self -1.62500 vertex 5.53172 span -4.14943 Z2 2.00000
   t parametric 1.757287, t direct loop 1.757287
k=3.0: self 0.03030 vertex 0.61985 span -0.47801 Z2 0.22222
   t parametric 0.394359, t direct loop 0.394359
F1'(0)+ln(lambda)/3 = -0.12500, F2(0) = 0.50000 (units alpha/pi)
cutoff conversion constant = 0.833333
k=0.003: t 16.60221, low-energy 16.60216, t+(4/3)ln s 1.11116
k=0.01: t 13.39201, low-energy 13.39157, t+(4/3)ln s 1.11156
self-energy: I/pi^2 quad -0.687500, Beta -0.687500, A50 part -17.27876
vertices: I/pi^2 quad 1.660156, Beta 1.660156, A50 part 41.72428
spanning: I/pi^2 quad -0.602974, Beta -0.602974, A50 part -15.15440
total integral 3.64861; A50 quadrature 9.29112, closed form 9.29112
vacuum polarization A50: quadrature 0.327249, closed form 0.327249
P(0) = 1.500000; P(1 hartree): Sturmian 0.538945, finite difference 0.538945 (a.u.)
w=1e+06 hartree: w^2.5 (P-1/w+2/w^2) = 5.60589
w=1e+10 hartree: w^2.5 (P-1/w+2/w^2) = 5.65598
forward two-Coulomb coefficient = 5.65685
1/alpha = 137.035999; 1 hartree = 6.579684e+09 MHz; m c^2 = 18778.865 hartree
H 1S: (m_r/m)^3 0.998368, prefactor 9.01160e-10 hartree
   self-energy 8.37279e-09 hartree = 55.0903 MHz
   vac. pol. 2.94904e-10 hartree = 1.9404 MHz
   Z alpha A50 0.06780, (4/3)ln(Z alpha)^-2 13.1206
H 2S: (m_r/m)^3 0.998368, prefactor 1.12645e-10 hartree
   self-energy 1.04660e-09 hartree = 6.8863 MHz
   vac. pol. 3.68630e-11 hartree = 0.2425 MHz
   Z alpha A50 0.06780, (4/3)ln(Z alpha)^-2 13.1206
He+ 2S: (m_r/m)^3 0.999589, prefactor 3.60905e-09 hartree
   self-energy 3.35321e-08 hartree = 220.6307 MHz
   vac. pol. 1.18106e-09 hartree = 7.7710 MHz
   Z alpha A50 0.13560, (4/3)ln(Z alpha)^-2 11.2723
```
